# The HOMO-LUMO Gap Is Not an Excitation Energy in Hartree-Fock Theory: test program

```python
# Result under test: for a closed-shell RHF reference with frozen real orbitals,
#   E(triplet) - E0 = gap - J      and      E(singlet) - E0 = gap - J + 2K,
# where gap = e_LUMO - e_HOMO, J = (ii|aa), K = (ia|ia), i = HOMO, a = LUMO.
# The energies are checked by applying the second-quantized Hamiltonian directly
# to determinants stored as bit strings (spin orbital 2p is alpha, 2p+1 beta).
from collections import defaultdict
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, tdscf

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10  # angstrom


def act(det, operators):
    """Apply (is_creator, spin_orbital) operators, rightmost first."""
    sign = 1
    for creator, k in reversed(operators):
        if ((det >> k) & 1) == creator:
            return 0, 0
        if bin(det & ((1 << k) - 1)).count("1") % 2:
            sign = -sign
        det ^= 1 << k
    return sign, det


def apply_hamiltonian(det, h, g):
    """Electronic Hamiltonian acting on one determinant; g[p,q,r,s] = (pq|rs)."""
    n = len(h)
    result = defaultdict(float)
    occupied = [k for k in range(2 * n) if (det >> k) & 1]
    for k in occupied:
        for p in range(n):
            sign, new = act(det, [(1, 2 * p + k % 2), (0, k)])
            if sign:
                result[new] += sign * h[p, k // 2]
        for m in occupied:
            if m == k:
                continue
            for p in range(n):
                for r in range(n):
                    sign, new = act(det, [(1, 2 * p + k % 2), (1, 2 * r + m % 2),
                                          (0, m), (0, k)])
                    if sign:
                        result[new] += 0.5 * sign * g[p, k // 2, r, m // 2]
    return result


def spin_squared(state, n):
    """S^2 = |S+ state|^2 for a normalized state with equal alpha and beta counts."""
    raised = defaultdict(float)
    for det, coefficient in state.items():
        for p in range(n):
            sign, new = act(det, [(1, 2 * p), (0, 2 * p + 1)])
            if sign:
                raised[new] += sign * coefficient
    return sum(c * c for c in raised.values())


def run_rhf(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 100
    mf.kernel()
    assert mf.converged
    return mf


def frozen_analysis(mf):
    """Compare direct determinant energies with the orbital-energy formulas."""
    C, e = mf.mo_coeff, mf.mo_energy
    nocc = mf.mol.nelectron // 2
    nmo = C.shape[1]
    eri = ao2mo.restore(1, ao2mo.kernel(mf.mol, C), nmo)
    i, a, n = nocc - 1, nocc, nocc + 1
    J, K = eri[i, i, a, a], eri[i, a, i, a]
    gap = e[a] - e[i]
    h = (C.T @ mf.get_hcore() @ C)[:n, :n]
    g = eri[:n, :n, :n, :n]

    ground = (1 << (2 * nocc)) - 1
    up = ground ^ (1 << (2 * i)) ^ (1 << (2 * a))
    down = ground ^ (1 << (2 * i + 1)) ^ (1 << (2 * a + 1))
    flipped = ground ^ (1 << (2 * i + 1)) ^ (1 << (2 * a))
    cation = ground ^ (1 << (2 * i + 1))
    anion = ground ^ (1 << (2 * a))

    H0 = apply_hamiltonian(ground, h, g)
    E0 = H0[ground]
    assert abs(E0 + mf.mol.energy_nuc() - mf.e_tot) < 1e-7
    assert abs(H0[up]) < 1e-5 and abs(H0[down]) < 1e-5  # no ground-single coupling
    ionization = apply_hamiltonian(cation, h, g)[cation] - E0
    affinity = E0 - apply_hamiltonian(anion, h, g)[anion]
    assert abs(ionization + e[i]) < 1e-6
    assert abs(affinity + e[a]) < 1e-6

    Hu, Hd = apply_hamiltonian(up, h, g), apply_hamiltonian(down, h, g)
    block = np.array([[Hu[up], Hd[up]], [Hu[down], Hd[down]]]) - E0 * np.eye(2)
    # Phases of the determinants made by the excitation operators from the ground one
    phase_up = act(ground, [(1, 2 * a), (0, 2 * i)])[0]
    phase_down = act(ground, [(1, 2 * a + 1), (0, 2 * i + 1)])[0]
    coupling = phase_up * phase_down * block[0, 1]
    assert abs(coupling - K) < 1e-7
    assert abs(block[0, 0] - (gap - J + K)) < 1e-6
    assert abs(block[1, 1] - (gap - J + K)) < 1e-6
    assert abs(spin_squared({up: 1.0}, n) - 1) < 1e-10  # not a spin eigenstate

    values, vectors = np.linalg.eigh(block)
    spins = [spin_squared({up: v[0], down: v[1]}, n) for v in vectors.T]
    t, s = int(np.argmax(spins)), int(np.argmin(spins))
    assert abs(spins[t] - 2) < 1e-6 and abs(spins[s]) < 1e-6
    triplet, singlet = values[t], values[s]
    assert abs(triplet - (gap - J)) < 1e-6
    assert abs(singlet - (gap - J + 2 * K)) < 1e-6
    E_flipped = apply_hamiltonian(flipped, h, g)[flipped] - E0
    assert abs(E_flipped - triplet) < 1e-6

    for p in range(nocc):
        for q in range(nocc, nmo):
            assert 0 < eri[p, q, p, q] <= eri[p, p, q, q] + 1e-10
    return dict(homo=e[i], lumo=e[a], gap=gap, J=J, K=K, ion=ionization,
                aff=affinity, mixed=block[0, 0], triplet=triplet, singlet=singlet,
                s2_t=spins[t], s2_s=spins[s], eri=eri, nocc=nocc)


def cis_state(mf, data, singlet):
    """CIS state with the largest HOMO-LUMO weight, checked with the pyscf solver."""
    o, eri, e = data["nocc"], data["eri"], mf.mo_energy
    v = len(e) - o
    A = -eri[:o, :o, o:, o:].transpose(0, 2, 1, 3)
    if singlet:
        A = A + 2 * eri[:o, o:, :o, o:]
    A = A.reshape(o * v, o * v) + np.diag((e[None, o:] - e[:o, None]).ravel())
    energies, vectors = np.linalg.eigh(A)
    weights = vectors[(o - 1) * v] ** 2
    k = int(np.argmax(weights))
    solver = tdscf.TDA(mf)
    solver.singlet, solver.nstates, solver.verbose = singlet, 5, 0
    solver.kernel()
    assert np.min(np.abs(np.asarray(solver.e) - energies[k])) < 1e-4
    frozen = data["singlet"] if singlet else data["triplet"]
    assert weights[k] > 0.5 and energies[k] < frozen + 1e-7
    return energies[k], weights[k]


def relaxed_triplet(mf, data, atoms, basis):
    """Triplet excitation energy after its orbitals are optimized by ROHF."""
    mol = gto.M(atom=atoms, basis=basis, spin=2, verbose=0)
    C, o = mf.mo_coeff, data["nocc"]
    alpha, beta = C[:, :o + 1], C[:, :o - 1]
    solver = scf.ROHF(mol)
    solver.max_cycle = 100
    solver.kernel(dm0=np.array([alpha @ alpha.T, beta @ beta.T]))
    assert solver.converged
    energy = solver.e_tot - mf.e_tot
    assert energy < data["triplet"]
    return energy


def is_pi(mf, orbital):
    """True if the orbital changes sign on reflection in the molecular yz plane."""
    odd = np.array([label.strip().endswith(("px", "dxy", "dxz"))
                    for label in mf.mol.ao_labels()])
    return bool(np.max(np.abs(mf.mo_coeff[~odd, orbital])) < 1e-5)


def show(label, value, unit="eV"):
    print(f"{label}: {value:.4f} {unit}".rstrip())


basis = "6-31g*"
CC, CH, HCC = 1.34, 1.09, 120.0
y, z = CH * np.sin(np.radians(HCC)), CH * np.cos(np.radians(HCC))
ethylene = [("C", (0, 0, 0)), ("C", (0, 0, CC)), ("H", (0, y, z)), ("H", (0, -y, z)),
            ("H", (0, y, CC - z)), ("H", (0, -y, CC - z))]
CO, CHf, HCO = 1.21, 1.11, 122.0
y, z = CHf * np.sin(np.radians(HCO)), CHf * np.cos(np.radians(HCO))
formaldehyde = [("C", (0, 0, 0)), ("O", (0, 0, CO)), ("H", (0, y, z)), ("H", (0, -y, z))]

results = {}
for name, atoms in (("ethylene", ethylene), ("formaldehyde", formaldehyde)):
    mf = run_rhf(atoms, basis)
    d = frozen_analysis(mf)
    d["cis_s"], d["w_s"] = cis_state(mf, d, True)
    d["cis_t"], d["w_t"] = cis_state(mf, d, False)
    d["relaxed"] = relaxed_triplet(mf, d, atoms, basis)
    d["pi"] = (is_pi(mf, d["nocc"] - 1), is_pi(mf, d["nocc"]))
    d["mf"] = mf
    results[name] = d
eth, form = results["ethylene"], results["formaldehyde"]
assert eth["pi"] == (True, True) and form["pi"] == (False, True)
assert form["K"] < eth["K"]

# Hole on one ethylene, electron on a distant parallel copy
R = 20.0
copy = [(symbol, (x + R, yy, zz)) for symbol, (x, yy, zz) in ethylene]
pair = gto.M(atom=ethylene + copy, basis=basis, verbose=0)
C, o = eth["mf"].mo_coeff, eth["nocc"]
nao = C.shape[0]
hole = np.concatenate([C[:, o - 1], np.zeros(nao)])
electron = np.concatenate([np.zeros(nao), C[:, o]])
vj, vk = scf.hf.get_jk(pair, np.outer(hole, hole))
J_far, K_far = electron @ vj @ electron, electron @ vk @ electron
point_charge = BOHR / R
assert abs(J_far / point_charge - 1) < 0.02  # finite size of the orbital densities
assert abs(K_far) < 1e-8

# Stretched hydrogen: the frozen singlet can lie above the gap, here at a distance
# where the frozen triplet is already below the RHF reference, so that these
# energies are not realistic excitation energies
RH = 3.0
h2 = frozen_analysis(run_rhf([("H", (0, 0, 0)), ("H", (0, 0, RH))], "sto-3g"))
assert 2 * h2["K"] > h2["J"] and h2["singlet"] > h2["gap"] and h2["triplet"] < 0

print(f"Ethylene, RHF/{basis}: CC {CC} angstrom, CH {CH} angstrom, HCC {HCC} deg")
print("HOMO is pi, LUMO is pi*:", eth["pi"])
show("HOMO energy", eth["homo"] * EV)
show("LUMO energy", eth["lumo"] * EV)
show("HOMO-LUMO gap", eth["gap"] * EV)
show("Frozen ionization energy, from determinants", eth["ion"] * EV)
show("Frozen electron affinity, from determinants", eth["aff"] * EV)
show("J", eth["J"] * EV)
show("K", eth["K"] * EV)
show("Single open-shell determinant, no spin flip", eth["mixed"] * EV)
show("Frozen triplet, from determinants", eth["triplet"] * EV)
show("Frozen singlet, from determinants", eth["singlet"] * EV)
show("Formula gap - J", (eth["gap"] - eth["J"]) * EV)
show("Formula gap - J + 2K", (eth["gap"] - eth["J"] + 2 * eth["K"]) * EV)
show("S^2 of triplet", eth["s2_t"], "(hbar^2)")
show("S^2 of singlet", abs(eth["s2_s"]), "(hbar^2)")
show("CIS triplet", eth["cis_t"] * EV)
show("HOMO-LUMO weight in CIS triplet", eth["w_t"], "")
show("CIS singlet", eth["cis_s"] * EV)
show("HOMO-LUMO weight in CIS singlet", eth["w_s"], "")
show("Relaxed triplet (ROHF minus RHF)", eth["relaxed"] * EV)
print(f"Electron moved to an ethylene copy at {R} angstrom")
show("J, separated", J_far * EV)
show("Point-charge attraction 1/R", point_charge * EV)
show("Excitation gap - J, separated", (eth["gap"] - J_far) * EV)
print(f"Formaldehyde, RHF/{basis}: CO {CO} angstrom, CH {CHf} angstrom, HCO {HCO} deg")
print("HOMO is pi, LUMO is pi*:", form["pi"])
for label, key in (("HOMO-LUMO gap", "gap"), ("J", "J"), ("K", "K"),
                   ("Frozen triplet", "triplet"), ("Frozen singlet", "singlet"),
                   ("CIS triplet", "cis_t"), ("CIS singlet", "cis_s"),
                   ("Relaxed triplet", "relaxed")):
    show("Formaldehyde " + label, form[key] * EV)
print(f"Stretched H2, RHF/STO-3G: HH {RH} angstrom")
for label, key in (("HOMO-LUMO gap", "gap"), ("J", "J"), ("K", "K"),
                   ("Frozen triplet", "triplet"), ("Frozen singlet", "singlet")):
    show("H2 " + label, h2[key] * EV)
print("verified")
```

Output:

```
Ethylene, RHF/6-31g*: CC 1.34 angstrom, CH 1.09 angstrom, HCC 120.0 deg
HOMO is pi, LUMO is pi*: (True, True)
HOMO energy: -10.0404 eV
LUMO energy: 4.8674 eV
HOMO-LUMO gap: 14.9078 eV
Frozen ionization energy, from determinants: 10.0404 eV
Frozen electron affinity, from determinants: -4.8674 eV
J: 10.8768 eV
K: 2.9093 eV
Single open-shell determinant, no spin flip: 6.9402 eV
Frozen triplet, from determinants: 4.0309 eV
Frozen singlet, from determinants: 9.8495 eV
Formula gap - J: 4.0309 eV
Formula gap - J + 2K: 9.8495 eV
S^2 of triplet: 2.0000 (hbar^2)
S^2 of singlet: 0.0000 (hbar^2)
CIS triplet: 3.5160 eV
HOMO-LUMO weight in CIS triplet: 0.9743
CIS singlet: 8.5442 eV
HOMO-LUMO weight in CIS singlet: 0.9411
Relaxed triplet (ROHF minus RHF): 3.5258 eV
Electron moved to an ethylene copy at 20.0 angstrom
J, separated: 0.7207 eV
Point-charge attraction 1/R: 0.7200 eV
Excitation gap - J, separated: 14.1871 eV
Formaldehyde, RHF/6-31g*: CO 1.21 angstrom, CH 1.11 angstrom, HCO 122.0 deg
HOMO is pi, LUMO is pi*: (False, True)
Formaldehyde HOMO-LUMO gap: 15.6480 eV
Formaldehyde J: 11.2024 eV
Formaldehyde K: 0.3459 eV
Formaldehyde Frozen triplet: 4.4456 eV
Formaldehyde Frozen singlet: 5.1375 eV
Formaldehyde CIS triplet: 3.8257 eV
Formaldehyde CIS singlet: 4.6298 eV
Formaldehyde Relaxed triplet: 2.8108 eV
Stretched H2, RHF/STO-3G: HH 3.0 angstrom
H2 HOMO-LUMO gap: 5.4045 eV
H2 J: 12.9390 eV
H2 K: 8.1420 eV
H2 Frozen triplet: -7.5345 eV
H2 Frozen singlet: 8.7494 eV
verified
```
